# Why Pooling Dies Lowers the Apparent Weibull Slope: a numerical check

```python
"""Pooling dies lowers the moment-matched Weibull slope.

Result under test: if ln t = u + w, with u the log characteristic life of a die
(variance s^2) and w the log of a unit-scale Weibull time of shape b, independent
of u, then Var(ln t) = pi^2/(6 b^2) + s^2, and the Weibull of equal log-variance
has slope b_mm = (1/b^2 + 6 s^2/pi^2)^(-1/2).
Also tested: local slope of the pooled plot, early tail, likelihood slope,
finite samples, area scaling, and line spacing as the source of s.
A population of dies is a tuple (offsets u, weights, shapes b).
Log-times are measured from the median die characteristic life.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize
from scipy.special import digamma

EULER = np.euler_gamma
b = 1.5
spacing_nm, spacing_sd_nm = 40.0, 2.0
field, accel = 4.0, 4.0                 # MV/cm, cm/MV
life_h = 100.0
voltage = field * 0.1 * spacing_nm      # 1 MV/cm = 0.1 V/nm
rel_sd = spacing_sd_nm / spacing_nm
s = accel * field * rel_sd


def matched_slope(shape, spread):
    return 1 / np.sqrt(1 / shape**2 + 6 * spread**2 / np.pi**2)


def population(offsets, weights, shapes=b):
    offsets = np.asarray(offsets, float)
    weights = np.asarray(weights, float)
    return offsets, weights / weights.sum(), shapes * np.ones_like(offsets)


def pooled(y, dies, links=1):
    """Failed fraction, survival and density in log-time of the pooled dies."""
    offsets, weights, shapes = dies
    y = np.atleast_1d(y)
    x = links * np.exp(shapes * (y[:, None] - offsets))
    survive = np.exp(-x)
    return -np.expm1(-x) @ weights, survive @ weights, (shapes * x * survive) @ weights


def log_moments(dies):
    """Mean and variance of ln t from the pooled distribution function."""
    low, high = np.linspace(-40, 0, 8001), np.linspace(0, 20, 4001)
    failed, survive = pooled(low, dies)[0], pooled(high, dies)[1]
    mean = simpson(survive, x=high) - simpson(failed, x=low)
    second = 2 * (simpson(high * survive, x=high) - simpson(low * failed, x=low))
    return mean, second - mean**2


def slope_from_variance(variance):
    return np.pi / np.sqrt(6 * variance)


def quantile(p, dies, links=1):
    return brentq(lambda y: np.log(pooled(y, dies, links)[0][0] / p), -30, 5,
                  xtol=1e-12)


def cumulative_hazard(y, dies):
    failed, survive, _ = pooled(y, dies)
    return np.where(failed < 0.5, -np.log1p(-np.minimum(failed, 0.5)), -np.log(survive))


def local_slope(y, dies):
    _, survive, density = pooled(y, dies)
    return density / survive / cumulative_hazard(y, dies)


z = np.linspace(-8, 8, 161)
normal_weights = np.exp(-z**2 / 2)
gauss = population(s * z, normal_weights)
single = population([0.0], [1.0])
two_point = population([-s, s], [1, 1])
nodes, node_weights = np.polynomial.legendre.leggauss(60)
uniform = population(np.sqrt(3) * s * nodes, node_weights)

# Log-moments of one die and of pooled dies, for three shapes of the die spread
var_within = np.pi**2 / (6 * b**2)
b_mm = matched_slope(b, s)
mean_one, var_one = log_moments(single)
assert abs(mean_one + EULER / b) < 1e-7 and abs(var_one - var_within) < 1e-7
pooled_slopes = {}
for name, dies in (("Gaussian", gauss), ("two-point", two_point), ("uniform", uniform)):
    mean_pool, var_pool = log_moments(dies)
    pooled_slopes[name] = slope_from_variance(var_pool)
    assert abs(mean_pool + EULER / b) < 1e-6
    assert abs(pooled_slopes[name] - b_mm) < 1e-6

# Local slope: hazard expression against finite differences, and the bound by b
y_test, step = np.linspace(-12, 3, 301), 1e-4
for dies in (gauss, two_point, uniform):
    difference = (np.log(cumulative_hazard(y_test + step, dies))
                  - np.log(cumulative_hazard(y_test - step, dies))) / (2 * step)
    assert np.max(np.abs(difference - local_slope(y_test, dies))) < 1e-5
    assert np.all(difference < b + 1e-7)
assert abs(local_slope(-12.0, gauss)[0] - b) < 1e-5

# Early tail of the pooled Gaussian population
ppm = 1e-6
tail_formula = (np.log(ppm) - b**2 * s**2 / 2) / b
assert abs(quantile(ppm, gauss) - tail_formula) < 1e-5

# Large-sample likelihood slope: stationarity formula against direct maximization
slope_ml = brentq(lambda k: 1 / k - k * s**2 - (digamma(1 + k / b) + EULER) / b, 0.1, 3)
y_all = np.linspace(-40, 20, 12001)
density_all = pooled(y_all, gauss)[2]
mean_all = simpson(y_all * density_all, x=y_all)


def negative_likelihood(parameters):
    k, centre = parameters
    if k <= 0.1 or k > 3 or abs(centre) > 3:
        return 1e6
    power = simpson(density_all * np.exp(k * (y_all - centre)), x=y_all)
    return -(np.log(k) + k * (mean_all - centre) - power)


fit = minimize(negative_likelihood, [1.2, 0.1], method="Nelder-Mead",
               options={"xatol": 1e-7, "fatol": 1e-13, "maxiter": 1000})
assert fit.success and abs(fit.x[0] - slope_ml) < 1e-4

# Simulated wafers: every tolerance is five standard errors of the simulated mean
wafers, n_dies, n_dev = 10000, 20, 5
rng = np.random.default_rng(12345)
log_t = (s * rng.standard_normal((wafers, n_dies, 1))
         + np.log(rng.weibull(b, (wafers, n_dies, n_dev))))
sample_pool = log_t.reshape(wafers, -1).var(axis=1, ddof=1)
sample_within = log_t.var(axis=2, ddof=1).mean(axis=1)
sample_between = log_t.mean(axis=2).var(axis=1, ddof=1) - sample_within / n_dev
share = n_dev * (n_dies - 1) / (n_dies * n_dev - 1)
for sample, expected in ((sample_pool, var_within + share * s**2),
                         (sample_within, var_within), (sample_between, s**2)):
    assert abs(sample.mean() - expected) < 5 * sample.std() / np.sqrt(wafers)
range_pool = np.percentile(slope_from_variance(sample_pool), [16, 50, 84])
range_within = np.percentile(slope_from_variance(sample_within), [16, 50, 84])

# Area scaling when the die offset is common to the whole enlarged area
area = 100
area_factor = np.exp(quantile(0.5, gauss, area) - quantile(0.5, gauss))
assert abs(area_factor / area**(-1 / b) - 1) < 1e-8
area_wrong = area**(-1 / b_mm)


# Spacing as the source of s: linear estimate against finite differences
def log_life_linear(gap, volts):
    return -accel * volts / (0.1 * gap)


def log_life_root(gap, volts):
    return -2 * accel * np.sqrt(field) * np.sqrt(volts / (0.1 * gap))


def spread_numeric(law, volts, h=1e-3):
    return spacing_sd_nm * (law(spacing_nm + h, volts)
                            - law(spacing_nm - h, volts)) / (2 * h)


use_voltage = 1.0
use_field = use_voltage / (0.1 * spacing_nm)
s_use_linear = accel * use_field * rel_sd
s_use_root = accel * np.sqrt(field * use_field) * rel_sd
assert abs(spread_numeric(log_life_linear, voltage) - s) < 1e-6
assert abs(spread_numeric(log_life_root, voltage) - s) < 1e-6
assert abs(spread_numeric(log_life_linear, use_voltage) - s_use_linear) < 1e-6
assert abs(spread_numeric(log_life_root, use_voltage) - s_use_root) < 1e-6

# Neglected: curvature of the field with spacing
gaps = spacing_nm + spacing_sd_nm * z
curved = population(log_life_linear(gaps, voltage)
                    - log_life_linear(spacing_nm, voltage), normal_weights)
slope_curved = slope_from_variance(log_moments(curved)[1])

# Neglected: chuck temperature spread
temperature, temperature_sd, activation = 398.0, 2.0, 0.7      # K, K, eV
k_ev = constants.k / constants.e
s_temp = activation * temperature_sd / (k_ev * temperature**2)
s_temp_direct = activation / k_ev * (1 / (temperature - temperature_sd)
                                     - 1 / (temperature + temperature_sd)) / 2
assert abs(s_temp / s_temp_direct - 1) < 1e-3
slope_temp = matched_slope(b, np.hypot(s, s_temp))

# Neglected: shape b tied to die strength, so that w is no longer independent of u
tied = []
for sign in (1, -1):
    shapes = b * np.array([1 - 0.1 * sign, 1 + 0.1 * sign])
    offsets = np.array([-s, s])
    variance = log_moments(population(offsets, [1, 1], shapes))[1]
    total = np.mean(np.pi**2 / (6 * shapes**2)) + np.var(offsets - EULER / shapes)
    assert abs(variance - total) < 1e-6
    tied.append(slope_from_variance(variance))

print(f"line spacing, die-to-die s.d.: {spacing_nm:.0f} nm, {spacing_sd_nm:.1f} nm")
print(f"test field, voltage: {field:.1f} MV/cm, {voltage:.1f} V")
print(f"field acceleration: {accel:.1f} cm/MV")
print(f"median die characteristic life: {life_h:.0f} h")
print(f"within-die slope b: {b:.2f} (no unit)")
print(f"die-to-die s.d. of ln life s: {s:.3f} (no unit)")
print(f"within-die variance of ln t: {var_within:.4f} (no unit)")
print(f"die-to-die variance of ln t: {s**2:.4f} (no unit)")
print(f"total variance of ln t: {var_within + s**2:.4f} (no unit)")
print(f"die-to-die share of variance: {100 * s**2 / (var_within + s**2):.1f} %")
print(f"moment-matched slope, formula: {b_mm:.4f} (no unit)")
for name, value in pooled_slopes.items():
    print(f"moment slope by quadrature, {name} dies: {value:.4f} (no unit)")
print(f"large-sample likelihood slope: {slope_ml:.4f} (no unit)")
print("failed fraction | local slope | pooled life | matched life | pooled/matched")
for p in (0.5, 0.1, 0.01, 1e-4, 1e-6):
    y_p = quantile(p, gauss)
    y_m = -EULER / b + (EULER + np.log(-np.log1p(-p))) / b_mm
    print(f"  {p:.0e} | {local_slope(y_p, gauss)[0]:.4f} | {life_h * np.exp(y_p):.4g} h"
          f" | {life_h * np.exp(y_m):.4g} h | {np.exp(y_p - y_m):.3f}")
print(f"early-tail life factor exp(-b s^2/2): {np.exp(-b * s**2 / 2):.4f} (no unit)")
print(f"1 ppm life from tail formula: {life_h * np.exp(tail_formula):.4g} h")
print(f"simulated wafers, dies, devices per die: {wafers}, {n_dies}, {n_dev}")
print(f"finite-sample factor on s^2: {share:.4f} (no unit)")
print(f"mean pooled variance, simulated: {sample_pool.mean():.4f} (no unit)")
print(f"mean pooled variance, expected: {var_within + share * s**2:.4f} (no unit)")
print(f"mean within-die variance, simulated: {sample_within.mean():.4f} (no unit)")
print(f"mean recovered s^2, simulated: {sample_between.mean():.4f} (no unit)")
print("pooled slope of one wafer, 16/50/84 %:", *(f"{v:.3f}" for v in range_pool))
print("within-die slope of one wafer, 16/50/84 %:", *(f"{v:.3f}" for v in range_within))
print(f"area ratio: {area} (no unit)")
print(f"median life factor, true: {area_factor:.4f} (no unit)")
print(f"median life factor, if b_mm is used: {area_wrong:.4f} (no unit)")
print(f"neglected, curved field law: slope {slope_curved:.4f} (no unit)")
print(f"  1 ppm life with curved field law: "
      f"{life_h * np.exp(quantile(ppm, curved)):.4g} h")
print(f"chuck: {temperature:.0f} K, s.d. {temperature_sd:.0f} K, "
      f"activation energy {activation:.1f} eV")
print(f"neglected, chuck spread: s_T {s_temp:.4f}, slope {slope_temp:.4f} (no unit)")
print(f"neglected, b 10% higher on strong dies: slope {tied[0]:.4f} (no unit)")
print(f"neglected, b 10% lower on strong dies: slope {tied[1]:.4f} (no unit)")
print(f"use voltage, field: {use_voltage:.1f} V, {use_field:.2f} MV/cm")
print(f"use, linear-field law: s {s_use_linear:.3f}, "
      f"slope {matched_slope(b, s_use_linear):.4f} (no unit)")
print(f"use, root-field law: s {s_use_root:.3f}, "
      f"slope {matched_slope(b, s_use_root):.4f} (no unit)")
print("no test failed")
```

It prints:

```
line spacing, die-to-die s.d.: 40 nm, 2.0 nm
test field, voltage: 4.0 MV/cm, 16.0 V
field acceleration: 4.0 cm/MV
median die characteristic life: 100 h
within-die slope b: 1.50 (no unit)
die-to-die s.d. of ln life s: 0.800 (no unit)
within-die variance of ln t: 0.7311 (no unit)
die-to-die variance of ln t: 0.6400 (no unit)
total variance of ln t: 1.3711 (no unit)
die-to-die share of variance: 46.7 %
moment-matched slope, formula: 1.0953 (no unit)
moment slope by quadrature, Gaussian dies: 1.0953 (no unit)
moment slope by quadrature, two-point dies: 1.0953 (no unit)
moment slope by quadrature, uniform dies: 1.0953 (no unit)
large-sample likelihood slope: 0.9299 (no unit)
failed fraction | local slope | pooled life | matched life | pooled/matched
  5e-01 | 1.0289 | 73.11 h | 82.49 h | 0.886
  1e-01 | 1.3424 | 15.12 h | 14.77 h | 1.023
  1e-02 | 1.4777 | 2.912 h | 1.729 h | 1.684
  1e-04 | 1.4998 | 0.1333 h | 0.0257 h | 5.189
  1e-06 | 1.5000 | 0.006188 h | 0.0003836 h | 16.130
early-tail life factor exp(-b s^2/2): 0.6188 (no unit)
1 ppm life from tail formula: 0.006188 h
simulated wafers, dies, devices per die: 10000, 20, 5
finite-sample factor on s^2: 0.9596 (no unit)
mean pooled variance, simulated: 1.3453 (no unit)
mean pooled variance, expected: 1.3452 (no unit)
mean within-die variance, simulated: 0.7322 (no unit)
mean recovered s^2, simulated: 0.6389 (no unit)
pooled slope of one wafer, 16/50/84 %: 1.005 1.116 1.242
within-die slope of one wafer, 16/50/84 %: 1.361 1.517 1.689
area ratio: 100 (no unit)
median life factor, true: 0.0464 (no unit)
median life factor, if b_mm is used: 0.0149 (no unit)
neglected, curved field law: slope 1.0901 (no unit)
  1 ppm life with curved field law: 0.005458 h
chuck: 398 K, s.d. 2 K, activation energy 0.7 eV
neglected, chuck spread: s_T 0.1026, slope 1.0911 (no unit)
neglected, b 10% higher on strong dies: slope 1.0625 (no unit)
neglected, b 10% lower on strong dies: slope 1.1110 (no unit)
use voltage, field: 1.0 V, 0.25 MV/cm
use, linear-field law: s 0.050, slope 1.4974 (no unit)
use, root-field law: s 0.200, slope 1.4606 (no unit)
no test failed
```
